\section*{Thermal stability and diameter of an antiferromagnetic pinning grain}

\section*{Problem}

An exchange-biased layer keeps its preferred direction as long as the grains of the neighbouring antiferromagnet keep theirs. Consider one such grain, a cylinder of diameter $d$ and thickness $t=5$ nm. Its N\'eel vector, the unit vector along the difference of the two sublattice magnetizations, has a single easy axis along which it may point either way. The anisotropy is $K=5\times10^5$ J/m$^3$ at 300 K and the attempt time is $\tau_0=1$ ns. The coupling to the ferromagnet is neglected except in part (d). Grains do not interact with each other.

\begin{enumerate}
\item[(a)] Find the energy barrier against reversal, explain why the dwell time in a well grows exponentially with it, and show that a mean dwell time of ten years at 300 K requires a diameter near 9.2 nm.
\item[(b)] How sensitive is the dwell time to the diameter? Compare grains of 8, 9 and 10 nm.
\item[(c)] What fraction of identical grains, all starting in one well, is found reversed after ten years? What diameter keeps this fraction at 1\%?
\item[(d)] Add an interface exchange energy $J=0.2$ mJ/m$^2$ with a ferromagnet of fixed direction. How does it change the required diameter?
\item[(e)] Examine the effect of operation at 353 K, and of an attempt time of 1 ps.
\item[(f)] Examine whether uniform rotation and thermal activation are reasonable assumptions for this grain.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Barrier, dwell time and diameter}

Let $\theta$ be the angle between the N\'eel vector and the easy axis. If the whole grain turns as one unit, its anisotropy energy is
\begin{equation}
E(\theta)=KV\sin^2\theta ,\qquad V=\frac{\pi d^2t}{4}.
\end{equation}
The minima are at $\theta=0$ and $\theta=\pi$, where $E=0$. The maximum between them is at $\theta=\pi/2$, where $E=KV$. The barrier is therefore $KV$ from either side. In units of the thermal energy it is
\begin{equation}
s=\frac{KV}{k_BT}.
\end{equation}

To see how the dwell time depends on $s$, take a N\'eel vector whose motion is strongly damped, so that it diffuses over the unit sphere with diffusion coefficient $D$. Strong damping is assumed here for simplicity. It fixes the form of the prefactor, not the exponential, and part (f) states when it holds. Write $U(\theta)=s\sin^2\theta$. In a short time $\delta$ the mean change of $\theta$ is $D(\cot\theta-U')\delta$ and its mean square is $2D\delta$. The term $\cot\theta$ arises because circles of latitude grow towards the equator.

Let $g(\theta)$ be the mean time to reach the barrier top from $\theta$. After the interval $\delta$ has passed, the remaining mean time is the average of $g$ over the new positions, so $g(\theta)=\delta+\langle g(\theta_{\rm new})\rangle$. Expanding to first order in $\delta$ gives
\begin{equation}
D\left[g''+(\cot\theta-U')g'\right]=-1 .
\end{equation}
Multiplication by $\sin\theta\,e^{-U}$ turns the left side into a total derivative:
\begin{equation}
D\,\frac{d}{d\theta}\left(\sin\theta\,e^{-U}g'\right)=-\sin\theta\,e^{-U}.
\end{equation}
The bracket vanishes at $\theta=0$, and $g(\pi/2)=0$. Two integrations give
\begin{equation}
g(0)=\frac1D\int_0^{\pi/2}\!d\theta\,\frac{e^{U(\theta)}}{\sin\theta}
\int_0^\theta\!d\theta'\,\sin\theta'\,e^{-U(\theta')} .
\end{equation}

For $s\gg1$ the inner integral comes from the bottom of the well, where $\sin\theta'\simeq\theta'$, and the outer one from the barrier top. With $x=\pi/2-\theta$ we have $\sin^2\theta\simeq1-x^2$ there. Thus
\begin{align}
\int_0^\infty \theta' e^{-s\theta'^2}d\theta'&=\frac1{2s},\\
\int_0^\infty e^{s-sx^2}dx&=\frac{e^s}{2}\sqrt{\frac{\pi}{s}} .
\end{align}
A vector at the top falls to either side with equal probability. On average it must reach the top twice before it settles in the other well, so the dwell time is $2g(0)$:
\begin{equation}
\tau\simeq\frac{\sqrt\pi}{2D}\,s^{-3/2}e^{s}.
\label{eq:diffusion}
\end{equation}
For $s=40.3$, the value found below, numerical evaluation of the double integral gives 1.026 times this formula. The exponential carries nearly all the dependence on $s$: at fixed $D$, Eq.~(\ref{eq:diffusion}) gives $d\ln\tau/ds=1-3/(2s)=0.963$, and the double integral gives 0.962. Replacing the slowly varying prefactor by a constant attempt time yields the N\'eel--Arrhenius law
\begin{equation}
\tau=\tau_0\exp\left(\frac{KV}{k_BT}\right).
\label{eq:arrhenius}
\end{equation}

Taking the logarithm, inserting the volume and solving for $d$, we obtain
\begin{align}
\frac{K\pi d^2t}{4}&=k_BT\ln\frac{\tau}{\tau_0},\\
d&=\sqrt{\frac{4k_BT\ln(\tau/\tau_0)}{\pi Kt}} .
\label{eq:diameter}
\end{align}
Ten years are $3.156\times10^8$ s, hence
\begin{equation}
\ln\frac{\tau}{\tau_0}=\ln\frac{3.156\times10^8}{10^{-9}}=40.29 .
\end{equation}
With $k_BT=4.142\times10^{-21}$ J the barrier must be
\begin{equation}
KV=40.29\times4.142\times10^{-21}\ {\rm J}
=1.669\times10^{-19}\ {\rm J}=1.04\ {\rm eV}.
\end{equation}
Division by $K$ gives $V=333.8$ nm$^3$, and division by $t$ gives a base area of 66.8 nm$^2$. Therefore
\begin{equation}
d=\sqrt{\frac{4\times66.76\ {\rm nm}^2}{\pi}}=9.22\ {\rm nm},
\end{equation}
which is the required diameter near 9.2 nm.

Equation (\ref{eq:diameter}) also gives the trends. At fixed $K$, $T$ and $\tau_0$, the diameter falls as $t^{-1/2}$, because the same volume is spread over a greater height. This holds only while the grain turns as one unit, which with the stiffness $A$ of part (f) means a thickness between about 1.6 and 14 nm. In thicker grains a wall through the thickness limits the barrier per area to $4\sqrt{AK}$, and the diameter levels off near 4.9 nm. The wanted lifetime enters through a logarithm, so a much longer life costs little extra diameter.

\subsection*{(b) Sensitivity to diameter}

From Eq.~(\ref{eq:arrhenius}), $\ln\tau=\ln\tau_0+s$ with $s\propto d^2$. At fixed $K$, $t$, $T$ and $\tau_0$,
\begin{equation}
\frac{d\ln\tau}{d\ln d}=\frac{ds}{d\ln d}=2s=80.6
\end{equation}
at the ten-year diameter. A diameter larger by 1\% thus lengthens the dwell time by a factor of about $e^{0.81}\simeq2.2$. For larger changes the full exponential is needed:
\begin{center}
\begin{tabular}{cc}
Diameter (nm) & Mean dwell time (years)\\
8 & $4.75\times10^{-4}$\\
9 & 1.5\\
10 & $1.23\times10^4$
\end{tabular}
\end{center}
These digits assume a constant $\tau_0$. In the diffusion model of part (a) with $D\propto1/V$, matched at 9.22 nm, the slope is 79.5 and the three times are $5.5\times10^{-4}$, 1.5 and $1.1\times10^4$ years. The 8 nm grain lasts a few hours and the 10 nm grain more than ten thousand years. A layer with a spread of even 1 nm in grain diameter therefore has no single lifetime. Its smallest grains reverse early while its largest remain fixed.

\subsection*{(c) What a ten-year dwell time guarantees}

The time $\tau$ is a mean, and individual grains leave earlier or later. Let $p$ be the fraction in the reversed well after an elapsed time $t_e$. With equal barriers both rates are $1/\tau$. Grains enter the reversed well at the rate $(1-p)/\tau$ and leave it at the rate $p/\tau$:
\begin{equation}
\frac{dp}{dt_e}=\frac{1-p}{\tau}-\frac p\tau=\frac{1-2p}{\tau}.
\end{equation}
Hence $1-2p$ decays as $e^{-2t_e/\tau}$. Since $p=0$ at the start,
\begin{equation}
p=\frac12\left(1-e^{-2t_e/\tau}\right).
\end{equation}
For $t_e=\tau$ this gives $p=(1-e^{-2})/2=43.2\%$. The uncoupled 9.22 nm grain has nearly lost its memory after ten years.

The relaxation time of the population difference is $\tau/2$. If ``ten-year relaxation'' is taken to mean that this time is ten years, $\tau$ must be doubled. By part (b) the diameter then grows by about $\ln2/80.6=0.9\%$, so either reading leaves it near 9.2 to 9.3 nm.

A retention requirement is stricter. For $p=0.01$ at $t_e=10$ years,
\begin{equation}
\tau=-\frac{2t_e}{\ln(1-2p)}
=-\frac{20\ {\rm years}}{\ln0.98}=990\ {\rm years}.
\end{equation}
The logarithm in Eq.~(\ref{eq:diameter}) rises by $\ln99=4.60$, and
\begin{equation}
d=9.219\ {\rm nm}\,\sqrt{\frac{40.29+4.60}{40.29}}=9.73\ {\rm nm}.
\end{equation}
About half a nanometre separates a ten-year mean dwell time from 99\% retention over ten years.

\subsection*{(d) Coupling to the ferromagnet}

Let the ferromagnet lie along the easy axis and favour $\theta=0$. The energy per unit base area is
\begin{equation}
e(\theta)=Kt\sin^2\theta-J\cos\theta .
\end{equation}
With $c=\cos\theta$ and $j=J/(2Kt)$ it becomes
\begin{equation}
e=Kt\left(1-c^2-2jc\right).
\end{equation}
The derivative with respect to $c$ vanishes at $c=-j$. For $0\le j<1$ this is the barrier top, with $e=Kt(1+j^2)$. The unfavoured well at $c=-1$ has $e=2Ktj$, and the favoured well at $c=1$ has $e=-2Ktj$. The two barriers are
\begin{align}
\Delta e_{\rm unfavoured}&=Kt(1+j^2-2j)=Kt(1-j)^2,\\
\Delta e_{\rm favoured}&=Kt(1+j^2+2j)=Kt(1+j)^2 .
\end{align}
Here $Kt=2.5$ mJ/m$^2$, so $j=0.2/(2\times2.5)=0.04$. The unfavoured barrier is reduced by the factor $0.96^2=0.9216$. At fixed diameter and attempt time the exponent falls from 40.29 to 37.13, and the dwell time from ten years to 0.425 years. The last digit here and in the diameter below depends on the assumptions of a fixed attempt time and a rigid N\'eel vector. In the diffusion model of part (a) the bias also changes the prefactor and gives 0.44 years. With the stiffness of part (f), a slight twist through the thickness moves the diameter below from 9.60 to 9.61 nm.

To restore ten years, $d^2(1-j)^2$ must equal the square of the original diameter:
\begin{equation}
d=\frac{9.219\ {\rm nm}}{1-0.04}=9.60\ {\rm nm}.
\end{equation}
The sign of the effect depends on the state of the ferromagnet. If it points in the direction for which the grain was set, the grain sits in the favoured well and is more stable than in part (a). If it is held reversed, the grain is in the unfavoured well and the larger diameter applies. The fractions of part (c) change as well, because the two barriers differ by $4js$ and the long-time population ratio is $e^{-4js}=e^{-6.45}$ at 9.22 nm. After ten years 0.16\% of such grains are reversed if the ferromagnet stays in the set direction, and 99.8\% if it is held reversed. In the latter case a reversed fraction of 1\% needs 10.1 nm. At $j=1$ the unfavoured well disappears, and the grain then follows the ferromagnet without thermal help. For the present $J$ and $K$ this would happen at a thickness $J/(2K)=0.2$ nm, far below 5 nm and about one atomic layer, where this continuum model no longer applies. These results are for a ferromagnet on the easy axis. At $45^\circ$ to the axis the energy $Kt\sin^2\theta-J\cos(\theta-45^\circ)$ gives a barrier factor of 0.889, a ten-year diameter of 9.8 nm at the same attempt time, and loss of the unfavoured well already at $j=1/2$.

\subsection*{(e) Temperature of use and attempt time}

Heating acts twice: it raises $k_BT$ and lowers $K$. With $K$ held fixed, the exponent of the 9.22 nm grain at 353 K is
\begin{equation}
40.29\times\frac{300}{353}=34.24 ,
\end{equation}
and Eq.~(\ref{eq:arrhenius}) gives 8.6 days. To estimate the second effect, let the anisotropy fall linearly to zero at a N\'eel temperature $T_N=700$ K. This is a rough model, and so is the value of $T_N$. Then
\begin{equation}
\frac{K(353)}{K(300)}=\frac{1-353/700}{1-300/700}=0.868 ,
\end{equation}
so $K=4.34\times10^5$ J/m$^3$, and the dwell time drops to about 0.09 days, or roughly two hours. At the same thickness and attempt time, a ten-year dwell time at 353 K requires
\begin{equation}
d=9.219\ {\rm nm}\,\sqrt{\frac{353/300}{0.868}}=10.7\ {\rm nm}.
\end{equation}
With $T_N$ between 600 and 1000 K the same linear law gives dwell times from 0.5 to 15 hours and diameters from 11.0 to 10.4 nm. A grain that just meets the ten-year requirement at 300 K therefore fails it at 353 K.

If instead the attempt time is 1 ps at 300 K, every dwell time at fixed diameter is a thousand times shorter. The required exponent rises by $\ln1000=6.91$ to 47.20, and
\begin{equation}
d=9.219\ {\rm nm}\,\sqrt{\frac{47.20}{40.29}}=9.98\ {\rm nm}.
\end{equation}
An uncertainty of three decades in $\tau_0$ thus moves the diameter by about 8\%.

\subsection*{(f) Uniform rotation and thermal activation}

\paragraph{Uniform rotation.} A non-uniform N\'eel vector costs the exchange energy density $A|\nabla\theta|^2$ when its azimuth is constant. Take the rough value $A=10$ pJ/m. At the barrier top put $\theta=\pi/2+u$, with $u$ small and varying across the disc. Since $\sin^2\theta\simeq1-u^2$, the energy relative to the uniform barrier state is
\begin{equation}
\delta E=\int\left(A|\nabla u|^2-Ku^2\right)dV=(Aq^2-K)\int u^2\,dV ,
\end{equation}
where $u$ is a mode with $\nabla^2u=-q^2u$ and zero normal slope at the free surface. The second form follows by integration by parts, in which the surface term vanishes. The lowest non-uniform mode across the disc is $J_1(qr)\cos\varphi$, with $J_1$ a Bessel function and $qd/2=1.841$. The uniform barrier state is stable against it if $Aq^2>K$:
\begin{equation}
d<2\times1.841\sqrt{\frac AK}=16.5\ {\rm nm}.
\end{equation}
Variation through the thickness has at least $q=\pi/t=0.63$ nm$^{-1}$, which exceeds $\sqrt{K/A}=0.22$ nm$^{-1}$, so it too costs energy. At 9.2 nm uniform rotation is thus a consistent path for this $A$. The condition there is $A>3.1$ pJ/m. The margin is uncertain: if all exchange acted between nearest neighbours on opposite sublattices, a distance $\delta=0.27$ nm apart, the values of $M$ and $B_E$ used below would give $A=MB_E\delta^2/6=3.6$ pJ/m and a limit near 10 nm. The larger $A$ and $T_N=700$ K require further exchange within each sublattice or a larger $B_E$. This local argument does not exclude a separate non-uniform path with a lower barrier. Above 16.5 nm the uniform state is no longer the lowest pass, and $KV$ overstates the barrier.

\paragraph{Tunnelling.} Near the top of a barrier the undamped motion grows at some rate $\omega$. For a particle of mass $m$ at an energy $\epsilon$ below the top of an inverted parabola, the turning points are at $\pm a$ with $m\omega^2a^2/2=\epsilon$. The tunnelling exponent is
\begin{equation}
\frac2\hbar\int_{-a}^{a}m\omega\sqrt{a^2-x^2}\,dx
=\frac{\pi m\omega a^2}{\hbar}=\frac{2\pi\epsilon}{\hbar\omega}.
\end{equation}
States lower by $\epsilon$ are more populated by $e^{\epsilon/k_BT}$ but transmit less by $e^{-2\pi\epsilon/\hbar\omega}$. Passage near the top wins if $T$ exceeds
\begin{equation}
T_c=\frac{\hbar\omega}{2\pi k_B}.
\end{equation}

To find $\omega$, let each sublattice have magnetization $M$ and feel an exchange field $B_E$ from the other. The anisotropy energy is shared equally, $-(K/2)m_z^2$ per sublattice up to a constant, so the anisotropy field is $B_Am_z$ with $B_A=K/M$. At the barrier top the sublattice directions are $(1,a_1,b_1)$ and $(-1,a_2,b_2)$, with small $a_i,b_i$. The torque equation $\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B$ gives, to first order,
\begin{align}
\dot a_1&=\gamma[-B_E(b_1+b_2)+B_Ab_1],\\
\dot a_2&=\gamma[B_E(b_1+b_2)-B_Ab_2],\\
\dot b_1&=\gamma B_E(a_1+a_2)=-\dot b_2 .
\end{align}
Adding the first two equations and subtracting $\dot b_2$ from $\dot b_1$ yields
\begin{align}
\frac{d}{dt_e}(a_1+a_2)&=\gamma B_A(b_1-b_2),\\
\frac{d}{dt_e}(b_1-b_2)&=2\gamma B_E(a_1+a_2).
\end{align}
The growth rate is therefore $\omega=\gamma\sqrt{2B_AB_E}$. With the rough values $M=6\times10^5$ A/m and $B_E=500$ T, we have $B_A=0.833$ T, $\omega=5.1\times10^{12}$ s$^{-1}$ and $T_c\simeq6$ K. At 300 K the reversal is thermal. The time $1/\omega=0.2$ ps also bears on the attempt time. With Gilbert damping $\alpha\lesssim1$ the growth rate at the top becomes $\lambda\simeq\sqrt{\omega^2+(\alpha\gamma B_E)^2}-\alpha\gamma B_E$, so the strong damping of part (a) requires $\alpha$ well above $\omega/(\gamma B_E)=0.06$. The barrier-crossing estimate $1/\tau_0\simeq\lambda\sqrt{s/\pi}$ gives $\tau_0\simeq0.06$ ps for $\alpha=0.01$ and about 2 ps for $\alpha=1$, and a ten-year diameter between 9.9 and 10.3 nm. With these rough fields the model does not reach $\tau_0=1$ ns for any ordinary damping. That value is an input of the problem, and the 1 ps case in part (e) is closer to what the model implies.

\subsection*{Comparison with real pinning layers}

A polycrystalline pinning layer contains grains of different diameters. The assumption of identical grains then fails, and part (b) shows that 1 nm in diameter changes the dwell time by several powers of ten. The assumption of a single easy axis can fail as well, because the crystal may offer several easy directions with lower passes between them. If the barrier per volume were half of $K$, Eq.~(\ref{eq:diameter}) would raise the diameter by $\sqrt2$, to about 13 nm. Cubic anisotropy has still lower passes, $K_1/4$ for $K_1>0$ and $|K_1|/12$ for $K_1<0$, which for $|K_1|=K$, uniform rotation and the same attempt time give 18 and 32 nm. The value 9.2 nm is thus the ten-year mean for an uncoupled uniaxial grain at 300 K with an assumed attempt time of 1 ns. A design value must also allow for a shorter attempt time, the coupling to the ferromagnet, the retained fraction, the temperature of use and the small-diameter tail of the grain distribution. The numerical output below lists the main values used.

\section*{Calculated quantities}
\begin{verbatim}
Thickness: 5.0 nm
Anisotropy at 300 K: 5.00e+05 J/m3
Temperature: 300 K
Attempt time: 1.0 ns
Ten years: 3.15576e+08 s
Thermal energy kB*T: 4.1419e-21 J
ln(tau/tau0) = barrier/(kB*T): 40.293 (no unit)
Barrier: 1.6689e-19 J = 1.042 eV
Required volume: 333.8 nm3
Required base area: 66.76 nm2
Required diameter: 9.219 nm
Lifetime at diameter 8 nm: 0.000475 years
Lifetime at diameter 9 nm: 1.5 years
Lifetime at diameter 10 nm: 1.23e+04 years
d ln(tau)/d ln(d): 80.59 (no unit)
First-passage time / high-barrier formula: 1.0260
First-passage d ln(time)/ds: 0.9621 (no unit)
Reversed fraction after ten years: 43.2 %
Allowed reversed fraction: 1.0 %
Dwell time for allowed fraction: 990.0 years
Diameter for allowed fraction: 9.731 nm
Interface exchange J (rough): 0.20 mJ/m2
Anisotropy per area K*t: 2.50 mJ/m2
Coupling ratio j: 0.0400 (no unit)
Unfavoured-well barrier factor: 0.9216 (no unit)
Unfavoured-well lifetime: 0.425 years
Diameter with interface exchange: 9.604 nm
Temperature of use: 353 K
Neel temperature (rough): 700 K
Hot lifetime, K fixed: 8.61 days
K at temperature of use (model): 4.338e+05 J/m3
Hot lifetime, K reduced: 0.092 days
Ten-year diameter when hot, K reduced: 10.737 nm
Shorter attempt time: 1.0 ps
Diameter with shorter attempt time: 9.978 nm
Exchange stiffness (rough): 10.0 pJ/m
Disc mode number q*d/2: 1.8412 (no unit)
Uniform-saddle diameter limit: 16.47 nm
Sublattice magnetization (rough): 6.0e+05 A/m
Exchange field (rough): 500 T
Anisotropy field K/M: 0.833 T
Barrier-top rate omega: 5.083e+12 1/s
Tunnelling crossover temperature: 6.18 K
\end{verbatim}
